# Tricritical point and wing critical lines: limits and scaling

## Premises

A uniform order parameter $\eta$ in a conjugate field $h$ has the free-energy density

$$F=\frac{A}{2}\eta^2+\frac{b}{4}\eta^4+\frac{c}{6}\eta^6-h\eta,\qquad A=a(T-T_0),$$

where $a>0$, $c>0$ and $b$ do not depend on temperature or field. For a ferroelectric, $\eta$ is the polarisation along one axis and $h$ is the electric field along it. The model has no gradient, fluctuation or strain terms. Equilibrium is the global minimum of $F$. In a field sweep the state stays in its local minimum until that minimum disappears, and then moves downhill to the next one. All results below rest on these premises.

Stationarity gives the equation of state and the susceptibility $\chi=\partial\eta/\partial h$:

$$h=A\eta+b\eta^3+c\eta^5,\qquad \chi^{-1}=A+3b\eta^2+5c\eta^4. \tag{1}$$

The entropy density relative to $\eta=0$ is $\Delta S=-a\eta^2/2$, and $\Delta C=T\,\partial\Delta S/\partial T$ is taken at zero field.

## Problem 1. Find the scales and the dimensionless groups

**Solution.** With $F$ in J/m³ and $\eta$ in C/m², the units of $A$, $b$, $c$ and $h$ are J m/C², J m⁵/C⁴, J m⁹/C⁶ and V/m. These four parameters contain two independent dimensions, those of $F$ and $\eta$, so they form two dimensionless groups. For $b\neq0$, equating the sizes of the terms in (1) gives the scales

$$\eta_*=\sqrt{\frac{|b|}{c}},\qquad A_*=\frac{b^2}{c},\qquad h_*=\frac{|b|^{5/2}}{c^{3/2}},\qquad F_*=\frac{|b|^3}{c^2}.$$

With $x=\eta/\eta_*$, $t=A/A_*$, $u=h/h_*$, $f=F/F_*$ and $s=\operatorname{sign}b$,

$$f=\frac{t}{2}x^2+\frac{s}{4}x^4+\frac16x^6-ux,\qquad u=tx+sx^3+x^5. \tag{2}$$

At fixed $A$ and $h$, small $|b|$ or large $c$ therefore means large $|t|$ and $|u|$. Large $|b|$ or small $c$ means small $|t|$ and $|u|$.

The substitution $(\eta,A,b,h)\to(\lambda\eta,\lambda^4A,\lambda^2b,\lambda^5h)$ multiplies $F$ by $\lambda^6$. Choosing $\lambda\propto|A|^{-1/4}$ at fixed $c$ gives the equilibrium free energy the form

$$F_{\rm eq}=|A|^{3/2}\,\Phi_\pm\!\left(\frac{b}{|A|^{1/2}},\frac{h}{|A|^{5/4}}\right),$$

where $\pm$ is the sign of $A$. A phase boundary or critical line at fixed arguments of $\Phi_\pm$ thus obeys $A\propto b^2$ and $h\propto|b|^{5/2}$.

## Problem 2. Find the exponents at $b=0$

**Solution.** Define the exponents by $\eta\propto|A|^\beta$, $\chi\propto|A|^{-\gamma}$ and $\Delta C\propto|A|^{-\alpha}$ at $h=0$, and by $h\propto\eta^\delta$ at $A=0$.

For $A>0$ and $h=0$ the minimum is $\eta=0$, with $\chi_+=1/A$ and $\Delta C=0$. For $A<0$, equation (1) gives $\eta^4=|A|/c$, so

$$|\eta|=\left(\frac{|A|}{c}\right)^{1/4},\qquad \chi_-=\frac{1}{4|A|},\qquad F_{\rm eq}=-\frac{|A|^{3/2}}{3\sqrt c},\qquad \Delta C=\frac{a^2T}{4\sqrt{c|A|}}.$$

At $A=0$ the isotherm is $h=c\eta^5$. Hence

$$\boxed{\beta=\tfrac14,\quad\gamma=1,\quad\delta=5,\quad\alpha=\tfrac12,\quad\chi_+/\chi_-=4}$$

Here $\alpha$ refers to the ordered side, and the susceptibilities are compared at equal $|A|$. These values satisfy $\alpha+2\beta+\gamma=2$ and $\gamma=\beta(\delta-1)$.

## Problem 3. Locate the crossover in temperature at zero field

**Solution.** For $t<0$ put $m=-t$ and $D=\sqrt{1+4m}$. The ordered solution of (2) and its response functions are

$$x^2=\frac{D-s}{2},\qquad \chi_-^{-1}=A_*D(D-s),\qquad \Delta C=\frac{a^2T}{2|b|D}.$$

Since $dx^2/dm=1/D$ and $m=(D^2-1)/4$, the local exponent is

$$\beta_{\rm eff}=\frac{d\ln|x|}{d\ln m}=\frac14\left(1+\frac{s}{D}\right).$$

The state $x=0$ at $t=+m$ has $\chi_+^{-1}=A_*m$, so $\chi_+/\chi_-=4D/(D+s)=1/\beta_{\rm eff}$. Expanding $D$ gives each limit with its leading correction:

| Quantity | $m\ll1$, $b>0$ | $m\ll1$, $b<0$ | $m\gg1$ |
|---|---|---|---|
| $x^2$ | $m-m^2$ | $1+m$ | $\sqrt m-s/2$ |
| $\beta_{\rm eff}$ | $1/2-m/2$ | $m/2$ | $1/4+s/(8\sqrt m)$ |
| $1/D$ | $1-2m$ | $1-2m$ | $[1-1/(8m)]/(2\sqrt m)$ |

For $b>0$ and $m\to0$ the transition has $\beta=1/2$, a susceptibility ratio of 2 and a finite heat-capacity jump $a^2T_0/(2b)$. The half-line $A=0$, $b>0$, $h=0$ is therefore a line of ordinary critical points.

In the original variables, small $c$ gives $\eta^2\simeq|A|/b-cA^2/b^3$ for $b>0$. For $b<0$ it gives $\eta^2\simeq|b|/c+|A|/|b|$, which diverges as $c\to0$. Small $|b|$ of either sign gives $\eta^2\simeq\sqrt{|A|/c}-b/(2c)$.

For both signs, $\beta_{\rm eff}$ is halfway between its limits at $D=2$, which places the crossover at

$$T_0-T=\frac{3b^2}{4ac}.$$

The relative deviation of $\beta_{\rm eff}$ from $1/4$ has the size $1/D$. It is below one tenth for $m>99/4$.

## Problem 4. Find the weak-field and strong-field limits

**Solution.** For $t>0$, iterating (2) on the branch through $x=0$ gives

$$x=\frac ut-\frac{su^3}{t^4}+\frac{(3-t)u^5}{t^7}+\dots$$

The cubic term of (2) produces a relative correction of order $u^2/t^3$, and the quintic term one of order $u^4/t^5$. Linear response on this branch thus ends at $u\sim t^{3/2}$ for $t\ll1$ and at $u\sim t^{5/4}$ for $t\gg1$.

For strong positive fields put $r=u^{1/5}$, with $r^2\gg1$ and $r^4\gg|t|$. Matching powers of $r$ gives

$$x=r\left[1-\frac{s}{5r^2}+\frac{1-5t}{25r^4}+\dots\right].$$

The leading term is the tricritical isotherm for either sign of $b$. The first correction has the size one tenth at $u=2^{5/2}$.

On the critical isotherm $t=0$, $b>0$, weak fields give $x\simeq u^{1/3}(1-u^{2/3}/3)$. The local exponent

$$\delta_{\rm eff}=\frac{d\ln u}{d\ln x}=\frac{3+5x^2}{1+x^2}$$

rises from 3 to 5 and passes 4 at $x=1$, that is, at $h=2h_*$.

## Problem 5. For $b<0$, find the first-order line and the wings

**Solution.** Two coexisting minima $x_1<x_2$ with common value $f_0$ are double roots of $f-f_0$. Put $\sigma=x_1+x_2>0$ and $p=x_1x_2$. Since $f$ has no $x^5$ term,

$$f-f_0=\tfrac16\,(x^2-\sigma x+p)^2\,(x^2+2\sigma x+k).$$

The absence of an $x^3$ term requires $k=\sigma^2+p$. The $x^4$ term then gives $\sigma^2=3/4+3p/2$. The $x^2$ and $x$ terms give $3t=\sigma^4-\sigma^2p+3p^2$ and $3u=\sigma^3p$. With $\Delta x=x_2-x_1$,

$$t=\frac3{16}+\frac p2+\frac{5p^2}{4},\qquad u=\frac p3\left(\frac34+\frac{3p}{2}\right)^{3/2},\qquad (\Delta x)^2=\frac34-\frac{5p}{2}. \tag{3}$$

The last factor of $f-f_0$ equals $(x+\sigma)^2+p$, so the two minima are global for $p\ge0$. They are real for $p\le3/10$. As $b$ varies, (3) sweeps out a coexistence surface in $(A,b,h)$ space, called a wing. The symmetry $(\eta,h)\to(-\eta,-h)$ gives a second wing.

**Foot of the wings, $p=0$.** Here $h=0$, and the states $x=0$ and $x=\pm\sqrt3/2$ coexist at the temperature $T_c$ fixed by

$$A=\frac{3b^2}{16c},\qquad \eta^2=\frac{3|b|}{4c}.$$

The latent heat per volume is $L=3aT_c|b|/(8c)$, which vanishes as $b\to0^-$. At $b=0$ both $A$ and $dA/db$ vanish, so the first-order line joins the critical line $A=0$ tangentially.

**End of the wings, $p=3/10$.** The minima merge at $x_w=\sqrt{3/10}$, $t_w=9/20$, $u_w=6x_w/25$:

$$\boxed{A_w=\frac{9b^2}{20c},\qquad \eta_w^2=\frac{3|b|}{10c},\qquad |h_w|=\frac{6b^2}{25c}\,|\eta_w|\propto|b|^{5/2}}$$

At these points the second and third derivatives of $F$ vanish, and the fourth is $12|b|>0$. They form two critical lines, with $|h_w|\propto A_w^{5/4}$, which meet the zero-field critical line at the tricritical point $A=b=h=0$.

## Problem 6. Expand the wing about its foot and its end

**Solution.** Inverting the first relation of (3) and differentiating along the wing give

$$p=\frac{\sqrt{80t-11}-2}{10},\qquad \frac{du}{dt}=\frac\sigma2.$$

Near the foot put $\tau=t-3/16$. Then $p\simeq2\tau$ and $\sigma\simeq(\sqrt3/2)(1+2\tau)$, so the coexistence field is

$$u\simeq\frac{\sqrt3}{4}\,\tau(1+\tau).$$

Near the end put $\theta=9/20-t$. Then $\sigma\simeq2x_w(1-\theta/2)$, and $(\Delta x)^2=\tfrac54\left(1-\sqrt{1-16\theta/5}\right)$ can be expanded to give

$$u\simeq u_w-x_w\theta\left(1-\frac\theta4\right),\qquad \Delta x\simeq\sqrt{2\theta}\left(1+\frac{2\theta}{5}\right). \tag{4}$$

With $y=x-x_w$, the equation of state becomes

$$u-u_w=-\theta(x_w+y)+2y^3+5x_wy^4+y^5.$$

For $\theta<0$, the susceptibility peaks at $y=0$, on the line $u=u_w+x_w|\theta|$, with height $1/(A_*|\theta|)$. The ratio of this peak to the zero-field value is $t/(t-9/20)$, which approaches $1+9/(20t)$ for large $t$.

For $\theta=0$, the isotherm is $y\simeq v(1-5x_wv/6)$ with $v=[(u-u_w)/2]^{1/3}$. The wing ends thus have the ordinary exponents $\beta=1/2$ for the jump, $\gamma=1$ and $\delta=3$. The quartic term matches the cubic one in size at $|y|=2/(5x_w)$, so the range of $\eta$ with $\delta=3$ shrinks as $|b|^{1/2}$.

## Problem 7. Find the range of double hysteresis loops

**Solution.** A minimum disappears where $du/dx=t-3x^2+5x^4=0$. For $0<t<9/20$ the positive roots and their fields are

$$x_\pm^2=\frac{3\pm\sqrt{9-20t}}{10},\qquad u_\pm=2x_\pm^3\,(1-2x_\pm^2).$$

The central branch exists for $|u|<u_-$, and the positive polar branch for $u>u_+$. Both thresholds rise with $t$, because $du_\pm/dt=x_\pm$. Substitution shows that $u_+=-u_-$ at $t=1/5$ and $u_+=0$ at $t=1/4$. A full field cycle therefore has four regimes:

- For $t<1/5$, one polar state switches directly to the other in a single loop.
- For $1/5<t<1/4$, switching passes through the central branch, and the loop is pinched but keeps a remanent polarisation.
- For $1/4<t<9/20$, there are two separate loops and no remanence.
- For $t>9/20$, the curve is single-valued.

Since $1/4>3/16$, separate double loops begin above $T_c$.

The width of each loop is $W=u_--u_+$. With $q=x_+x_-=\sqrt{t/5}$ and $x_+^2+x_-^2=3/5$,

$$W=5\int_{x_-}^{x_+}(x^2-x_-^2)(x_+^2-x^2)\,dx=2\left(\frac15+q\right)\left(\frac35-2q\right)^{3/2}.$$

Near the end of the wing, $q\simeq3/10-\theta/3-5\theta^2/27$, so the loops close as

$$W\simeq\left(\frac{2\theta}{3}\right)^{3/2}\left(1+\frac\theta6\right). \tag{5}$$

## Problem 8. Evaluate the results for a model ferroelectric capacitor

Take a model perovskite memory oxide of thickness 200 nm between ideal electrodes, so that the voltage is $h$ times the thickness. Its assumed parameters are $T_0$ = 380 K, $a$ = 8 × 10⁵ J m/(C² K), $c$ = 2 × 10¹⁰ J m⁹/C⁶ and a negative $b$ with $|b|$ = 8 × 10⁸ J m⁵/C⁴.

The model takes its cell volume from the compiled lattice constants of tetragonal BaTiO₃, 3.994 Å (twice) and 4.034 Å (Wikipedia). Its background permittivity is the compiled mean high-frequency value for BaTiO₃, $\varepsilon_\infty$ = 5.75 (He 2017), so that $\varepsilon_r=\varepsilon_\infty+\chi/\varepsilon_0$. All the results that follow belong to the model.

**Scales.** Problem 1 gives $\eta_*$ = 0.200 C/m², $h_*$ = 64 kV/cm, $F_*$ = 1.28 J/cm³ and a temperature scale $A_*/a$ = 40 K.

| Event | $t$ | $T$ (K) |
|---|---|---|
| Zero-field transition, $T_c$ | $3/16$ | 387.5 |
| Loop becomes pinched | $1/5$ | 388.0 |
| Loops separate | $1/4$ | 390.0 |
| Field-induced critical point, $T_w$ | $9/20$ | 398.0 |

At $T_c$ the polarisation jumps by 0.173 C/m². The latent heat is 4.65 J/cm³, or 1.87 meV per cell. The critical point lies at $h_w$ = 8.41 kV/cm, or 0.168 V across the layer.

**Double loop.** At 394 K, where $t$ = 0.350 and $\theta$ = 0.100, the polar state appears at 5.52 kV/cm on a rising field. It disappears at 4.40 kV/cm on a falling field. Expansions (4) and (5) reproduce the closed forms to within one per cent:

| Quantity | Closed form | Expansion |
|---|---|---|
| Coexistence field (kV/cm) | 5.002 | 4.995 |
| Equilibrium jump (C/m²) | 0.09364 | 0.09302 |
| Loop width (kV/cm) | 1.121 | 1.120 |

**Above the critical point.** At 404 K the loops are gone. The permittivity $\varepsilon_r$ rises from 5890 at zero field to a peak of 2.35 × 10⁴ at 13.7 kV/cm.

**Crossovers.** The zero-field crossover of Problem 3 lies 30 K below $T_0$. The first strong-field correction of Problem 4 falls to one tenth at 362 kV/cm. Reducing $|b|$ at fixed $a$ and $c$ moves the boundaries as follows:

| Quantity | $b$ | $b/2$ | $b/10$ |
|---|---|---|---|
| $T_c-T_0$ (K) | 7.50 | 1.88 | 0.0750 |
| $T_w-T_0$ (K) | 18 | 4.50 | 0.180 |
| $\eta_w$ (C/m²) | 0.110 | 0.0775 | 0.0346 |
| $h_w$ (kV/cm) | 8.41 | 1.49 | 0.0266 |
| $T_0-T$ at $m=99/4$ (K) | 990 | 248 | 9.90 |

For the full $b$, the entry in the last row exceeds $T_0$, so $\beta_{\rm eff}$ differs from $1/4$ by more than one tenth of that value at every temperature between zero and $T_0$. For $b/10$, it lies within that margin at all temperatures below 370.1 K.